# Metal content alone does not fix carrier lifetime in silicon: test program

```python
# Result under test: at fixed precipitated volume fraction f, identical
# spherical perfect sinks of radius R give a minority-carrier lifetime
#     tau = R^2 / (3 D f)      (dilute spheres, flat bands),
# so the total metal content alone does not fix the lifetime.
# D: minority-carrier diffusivity; S: recombination velocity at the sphere
# surface; b = R f^(-1/3): radius of the crystal cell served by one sphere.
# Lengths are in cm and times in s inside the program.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erfc

# ---------- inputs: rough typical values for contaminated p-type Si ----------
temperature = 300.0            # K
mobility = 1150.0              # cm2/Vs, electrons
metal_content = 1e17           # cm^-3, all precipitated
metal_in_precipitate = 2.5e22  # metal atoms per cm3 of disilicide
doping = 1e16                  # cm^-3, acceptors
band_bending = 0.3             # V at the precipitate surface
relative_permittivity = 11.7
thermal_mass = 0.27            # electron masses, for the mean thermal speed
cross_section = 1e-15          # cm2, dissolved metal atom
aspect_ratio = 10.0            # diameter / thickness of a flat particle
radii = np.array([250.0, 500.0, 1000.0]) * 1e-7

thermal_voltage = const.k * temperature / const.e
D = mobility * thermal_voltage
f = metal_content / metal_in_precipitate
thermal_speed = 100 * np.sqrt(8 * const.k * temperature
                              / (np.pi * thermal_mass * const.m_e))
S_thermal = thermal_speed / 4  # simple estimate, too low for large perfect sinks


def dilute_lifetime(R, fraction, S=np.inf):
    return R**2 / (3 * D * fraction) + R / (3 * fraction * S)


def cell_lifetime(R, fraction, S=np.inf):
    """Mean excess density / generation rate, closed form for one cell."""
    b = R * fraction**(-1 / 3)
    shell = b**3 - R**3
    mean_inverse_r = 1.5 * (b**2 - R**2) / shell
    mean_r_squared = 0.6 * (b**5 - R**5) / shell
    diffusion = (b**3 * (1 / R - mean_inverse_r)
                 + (R**2 - mean_r_squared) / 2) / (3 * D)
    return diffusion + shell / (3 * S * R**2)


def numerical_lifetimes(R, fraction, S=np.inf, cells=1000):
    """Finite volumes: steady-state lifetime and slowest transient decay."""
    b = R * fraction**(-1 / 3)
    edges = np.geomspace(R, b, cells + 1)
    centres = (edges[1:] + edges[:-1]) / 2
    volume = np.diff(edges**3) / 3
    link = D / (1 / centres[:-1] - 1 / centres[1:])
    sink = 1 / ((1 / R - 1 / centres[0]) / D + 1 / (S * R**2))
    band = np.zeros((3, cells))
    band[0, 1:] = -link
    band[2, :-1] = -link
    band[1, :-1] += link
    band[1, 1:] += link
    band[1, 0] += sink
    density = np.ones(cells)
    estimates = []
    for _ in range(10):
        new = solve_banded((1, 1), band, volume * density)
        estimates.append((volume @ new) / (volume @ density))
        density = new / new.max()
    return estimates[0], estimates[-1]


# ---------- tests of the diffusion law ----------
steady, decay = np.array([numerical_lifetimes(R, f, cells=n)
                          for R, n in zip(radii, (800, 1000, 1300))]).T
for R, tau in zip(radii, steady):
    assert abs(tau / cell_lifetime(R, f) - 1) < 2e-4
slope_perfect = np.log(decay[2] / decay[0]) / np.log(radii[2] / radii[0])
assert abs(slope_perfect - 2) < 1e-3
assert np.all(abs(decay / steady - 1) < 2e-3)
fine_steady = numerical_lifetimes(radii[1], f, cells=2000)[0]
mesh_shift = abs(fine_steady / steady[1] - 1)
assert mesh_shift < 1e-4

# Very dilute case: prefactor, surface term and first finite-f correction.
tiny = 1e-9
tau_tiny = numerical_lifetimes(radii[1], tiny, cells=2000)[0]
assert abs(tau_tiny / dilute_lifetime(radii[1], tiny) - 1) < 3e-3
correction = (1 - tau_tiny / dilute_lifetime(radii[1], tiny)) / tiny**(1 / 3)
assert abs(correction - 9 / 5) < 0.02
tau_tiny_S = numerical_lifetimes(radii[1], tiny, S_thermal, 2000)[0]
assert abs(tau_tiny_S / dilute_lifetime(radii[1], tiny, S_thermal) - 1) < 3e-3

# Slow surfaces: the exponent must fall from 2 to 1.
S_slow = 1e3
slow = [numerical_lifetimes(R, f, S_slow)[1] for R in radii]
slope_slow = np.log(slow[2] / slow[0]) / np.log(radii[2] / radii[0])
assert abs(slope_slow - 1) < 0.01

# Logarithmic slope with the thermal estimate of S, by finite differences.
step = 0.01
x_mid = D / (S_thermal * radii[1])
pair = [numerical_lifetimes(radii[1] * np.exp(s), tiny, S_thermal, 2000)[0]
        for s in (-step, step)]
slope_mid = np.log(pair[1] / pair[0]) / (2 * step)
assert abs(slope_mid - (2 + x_mid) / (1 + x_mid)) < 2e-3


# ---------- cubic array instead of a spherical cell ----------
def cubic_array_constant(alpha):
    """Ewald potential at a unit source from its images and background."""
    total = -np.pi / alpha**2 - 2 * alpha / np.sqrt(np.pi)
    for site in itertools.product(range(-5, 6), repeat=3):
        m2 = sum(i * i for i in site)
        if m2:
            m = np.sqrt(m2)
            total += erfc(alpha * m) / m
            total += np.exp(-np.pi**2 * m2 / alpha**2) / (np.pi * m2)
    return total


cubic = cubic_array_constant(2.0)
assert abs(cubic - cubic_array_constant(2.5)) < 1e-8
cubic_correction = -cubic * (3 / (4 * np.pi))**(1 / 3)
assert abs(cubic_correction / correction - 1) < 0.04

# ---------- band bending around a precipitate in p-type silicon ----------
charge_factor = const.e * doping / (relative_permittivity
                                    * const.epsilon_0 / 100)  # V/cm2


def potential(r, W):
    return charge_factor * (W**3 / (3 * r) + r**2 / 6 - W**2 / 2)


def depletion_edge(R):
    return brentq(lambda W: potential(R, W) - band_bending, R, 50 * R,
                  xtol=1e-14)


def capture_radius(R):
    W = depletion_edge(R)
    inner = quad(lambda s: np.exp(-potential(s * R, W) / thermal_voltage)
                 / s**2, 1, W / R, epsabs=1e-12, epsrel=1e-10)[0] / R
    surface = D * np.exp(-band_bending / thermal_voltage) / (S_thermal * R**2)
    return 1 / (inner + 1 / W + surface)


def capture_radius_from_flux(R):
    """Integrate the drift-diffusion flux equation outward from the sphere."""
    W = depletion_edge(R)

    def density_slope(s, n):
        r = s * R
        field = charge_factor * (W**3 / (3 * r**2) - r / 3)
        return 1 / s**2 - R * field / thermal_voltage * n
    run = solve_ivp(density_slope, (1, W / R), [D / (S_thermal * R)],
                    method="LSODA", rtol=1e-9, atol=1e-12)
    assert run.success
    return R / (run.y[0, -1] + R / W)


edges_W = np.array([depletion_edge(R) for R in radii])
R_capture = np.array([capture_radius(R) for R in radii])
for R, W, Rc in zip(radii, edges_W, R_capture):
    assert abs(capture_radius_from_flux(R) / Rc - 1) < 1e-5
    r, h = (R + W) / 2, 1e-3 * R
    laplacian = ((r + h) * potential(r + h, W) - 2 * r * potential(r, W)
                 + (r - h) * potential(r - h, W)) / (h**2 * r)
    assert abs(laplacian / charge_factor - 1) < 1e-4
    assert abs(potential(W, W)) < 1e-9


# ---------- flat particle: oblate spheroid of the same volume ----------
def spheroid_potential(x, y, z, a, c):
    rho2 = x * x + y * y
    p = a * a + c * c - rho2 - z * z
    q = a * a * c * c - rho2 * c * c - z * z * a * a
    root = (-p + np.sqrt(p * p - 4 * q)) / 2
    focal = np.sqrt(a * a - c * c)
    return np.arctan(focal / np.sqrt(c * c + root)) / focal


a = aspect_ratio**(1 / 3)      # semi-axes in units of the sphere radius
c = a / aspect_ratio
shape_factor = np.sqrt(a * a - c * c) / np.arccos(c / a)
point, h = np.array([1.7, 1.1, 0.9]), 2e-3
centre_value = spheroid_potential(*point, a, c)
second = [(spheroid_potential(*(point + h * e), a, c) - 2 * centre_value
           + spheroid_potential(*(point - h * e), a, c)) / h**2
          for e in np.eye(3)]
assert abs(sum(second)) < 1e-4 * max(abs(v) for v in second)
assert abs(1e3 * spheroid_potential(0, 0, 1e3, a, c) - 1) < 1e-4
for spot in ((a, 0, 0), (0, 0, c)):
    assert abs(shape_factor * spheroid_potential(*spot, a, c) - 1) < 1e-6

# ---------- worked example ----------
ideal = dilute_lifetime(radii, f)
ceiling = dilute_lifetime(radii, f, S_thermal)
bent = radii**3 / (3 * D * f * R_capture)
number_density = f / (4 * np.pi * radii**3 / 3)
cell_radius = radii * f**(-1 / 3)
span = np.log(radii[2] / radii[0])
slope_ceiling = np.log(ceiling[2] / ceiling[0]) / span
slope_bent = np.log(bent[2] / bent[0]) / span
assert np.all(bent < ideal) and slope_bent > 2 > slope_ceiling
dissolved_equal = 1 / (cross_section * thermal_speed * ideal[1])
all_dissolved = 1 / (cross_section * thermal_speed * metal_content)

print(f"temperature: {temperature:.0f} K; mobility: {mobility:.0f} cm2/Vs")
print(f"thermal voltage: {thermal_voltage:.5f} V; D: {D:.2f} cm2/s")
print(f"total metal content: {metal_content:.1e} cm^-3")
print(f"metal density in precipitate: {metal_in_precipitate:.1e} cm^-3")
print(f"precipitated volume fraction f: {f:.2e}")
print(f"acceptor doping: {doping:.1e} cm^-3")
for i, R in enumerate(radii):
    print(f"--- precipitate radius: {R * 1e7:.0f} nm")
    print(f"  number density: {number_density[i]:.3e} cm^-3")
    print(f"  cell radius b: {cell_radius[i] * 1e4:.1f} um")
    print(f"  ideal lifetime R^2/(3Df): {ideal[i] * 1e6:.2f} us")
    print(f"  finite-f steady lifetime, numerical: {steady[i] * 1e6:.2f} us")
    print(f"  finite-f transient lifetime: {decay[i] * 1e6:.2f} us")
    print(f"  D/(SR), thermal estimate of S: {D / (S_thermal * R):.3f}")
    print(f"  lifetime with thermal estimate of S: {ceiling[i] * 1e6:.2f} us")
    print(f"  depletion edge from centre: {edges_W[i] * 1e7:.0f} nm")
    print(f"  capture radius with bending: {R_capture[i] * 1e7:.0f} nm")
    print(f"  lifetime with band bending: {bent[i] * 1e6:.2f} us")
print("--- comparisons")
print(f"ideal lifetime ratio, largest/smallest: {ideal[2] / ideal[0]:.2f}")
print(f"same ratio with thermal estimate of S: {ceiling[2] / ceiling[0]:.2f}")
print(f"same ratio with band bending: {bent[2] / bent[0]:.2f}")
print(f"exponent, perfect sinks (numerical): {slope_perfect:.4f}")
print(f"exponent, S = {S_slow:.0f} cm/s (numerical): {slope_slow:.4f}")
print(f"mean exponent with thermal estimate of S: {slope_ceiling:.3f}")
print(f"mean exponent with band bending: {slope_bent:.3f}")
print(f"finite-f coefficient: cell {correction:.3f}, "
      f"cubic {cubic_correction:.3f}")
print(f"relative shift on mesh doubling: {mesh_shift:.1e}")
print(f"thermal mass: {thermal_mass:.2f} electron masses")
print(f"mean thermal speed: {thermal_speed:.2e} cm/s")
print(f"simple thermal estimate of S: {S_thermal:.2e} cm/s")
print(f"band bending: {band_bending:.2f} V; "
      f"relative permittivity: {relative_permittivity:.1f}")
print(f"flat particle, aspect ratio {aspect_ratio:.0f}: "
      f"capture radius / R = {shape_factor:.3f}")
print(f"  lifetime / sphere lifetime = {1 / shape_factor:.3f}")
print(f"dissolved-atom cross-section: {cross_section:.1e} cm2")
print(f"dissolved metal matching 500 nm rate: {dissolved_equal:.2e} cm^-3")
print(f"  as fraction of total metal: {dissolved_equal / metal_content:.1e}")
print(f"lifetime if all metal were dissolved and ready to capture: {all_dissolved * 1e9:.2f} ns")
print("checks complete")
```

Printed output:

```
temperature: 300 K; mobility: 1150 cm2/Vs
thermal voltage: 0.02585 V; D: 29.73 cm2/s
total metal content: 1.0e+17 cm^-3
metal density in precipitate: 2.5e+22 cm^-3
precipitated volume fraction f: 4.00e-06
acceptor doping: 1.0e+16 cm^-3
--- precipitate radius: 250 nm
  number density: 6.112e+07 cm^-3
  cell radius b: 15.7 um
  ideal lifetime R^2/(3Df): 1.75 us
  finite-f steady lifetime, numerical: 1.70 us
  finite-f transient lifetime: 1.70 us
  D/(SR), thermal estimate of S: 0.230
  lifetime with thermal estimate of S: 2.15 us
  depletion edge from centre: 414 nm
  capture radius with bending: 364 nm
  lifetime with band bending: 1.20 us
--- precipitate radius: 500 nm
  number density: 7.639e+06 cm^-3
  cell radius b: 31.5 um
  ideal lifetime R^2/(3Df): 7.01 us
  finite-f steady lifetime, numerical: 6.81 us
  finite-f transient lifetime: 6.81 us
  D/(SR), thermal estimate of S: 0.115
  lifetime with thermal estimate of S: 7.81 us
  depletion edge from centre: 677 nm
  capture radius with bending: 627 nm
  lifetime with band bending: 5.59 us
--- precipitate radius: 1000 nm
  number density: 9.549e+05 cm^-3
  cell radius b: 63.0 um
  ideal lifetime R^2/(3Df): 28.03 us
  finite-f steady lifetime, numerical: 27.23 us
  finite-f transient lifetime: 27.23 us
  D/(SR), thermal estimate of S: 0.057
  lifetime with thermal estimate of S: 29.64 us
  depletion edge from centre: 1186 nm
  capture radius with bending: 1135 nm
  lifetime with band bending: 24.70 us
--- comparisons
ideal lifetime ratio, largest/smallest: 16.00
same ratio with thermal estimate of S: 13.76
same ratio with band bending: 20.53
exponent, perfect sinks (numerical): 2.0000
exponent, S = 1000 cm/s (numerical): 1.0018
mean exponent with thermal estimate of S: 1.891
mean exponent with band bending: 2.180
finite-f coefficient: cell 1.800, cubic 1.760
relative shift on mesh doubling: 3.2e-08
thermal mass: 0.27 electron masses
mean thermal speed: 2.07e+07 cm/s
simple thermal estimate of S: 5.18e+06 cm/s
band bending: 0.30 V; relative permittivity: 11.7
flat particle, aspect ratio 10: capture radius / R = 1.458
  lifetime / sphere lifetime = 0.686
dissolved-atom cross-section: 1.0e-15 cm2
dissolved metal matching 500 nm rate: 6.89e+12 cm^-3
  as fraction of total metal: 6.9e-05
lifetime if all metal were dissolved and ready to capture: 0.48 ns
checks complete
```
